\section*{Fermi-Level Pinning by EL2 in Semi-Insulating GaAs, part 2}

We seek the Fermi level \(E_F\), carrier densities and resistivity of a uniform GaAs crystal, dark and in equilibrium. It contains \(N_A\) shallow acceptors, \(N_D\) shallow donors and \(N_{DD}\) centres of the native double donor EL2, of which \(N^0\), \(N^+\) and \(N^{++}\) are neutral, singly and doubly ionized (all per unit volume).

Electron energies increase upward; the band edges are \(E_c\) and \(E_v\), and \(E_g=E_c-E_v\). The levels \(E_{DD}\) and \(E_2\), for first and second ionization, exclude spin degeneracy. That enters separately, as the factor 2 in \eqref{eq:law}; a hydrogenic donor would have \(1/2\).
\begin{equation}
\frac{N^0}{N^+}=\frac12
\exp\!\left(\frac{E_F-E_{DD}}{kT}\right).
\label{eq:el2}
\end{equation}
\begin{equation}
\frac{N^{++}}{N^+}=\frac12
\exp\!\left(\frac{E_2-E_F}{kT}\right).
\label{eq:el2second}
\end{equation}
\begin{equation}
N^0+N^+ +N^{++}=N_{DD}.
\label{eq:conserve}
\end{equation}
With the shallow impurities fully ionized and electron and hole densities \(n\) and \(p\), neutrality requires
\begin{equation}
N^+ +2N^{++}=N_{\rm net}+n-p,\qquad
N_{\rm net}=N_A-N_D .
\label{eq:balance}
\end{equation}
If \(0<N_{\rm net}<N_{DD}\), and \(n\), \(p\) and \(N^{++}\) are much smaller than both \(N_{\rm net}\) and \(N_{DD}-N_{\rm net}\), then \(N^+=N_{\rm net}\), \(N^0=N_{DD}-N_{\rm net}\), and
\begin{equation}
\boxed{\;
E_F=E_{DD}+kT\ln\!\left[
2\,\frac{N_{DD}-N_{\rm net}}{N_{\rm net}}\right].\;}
\label{eq:law}
\end{equation}
\begin{align}
\frac{dE_F}{dN_{\rm net}}
&=-kT\left[\frac1{N_{DD}-N_{\rm net}}+\frac1{N_{\rm net}}\right]
\nonumber\\
&=-\frac{kT\,N_{DD}}{N_{\rm net}(N_{DD}-N_{\rm net})}.
\label{eq:stiff}
\end{align}
The offset is \(E_F-E_{DD}\); the compensation ratio is \(N_{\rm net}/N_{DD}\).

For carriers, \(n=N_ce^{-(E_c-E_F)/kT}\), with \(N_c=2(m_nkT/2\pi\hbar^2)^{3/2}\) for electron mass \(m_n\); \(N_v\) is its counterpart for holes. Also \(np=n_i^2\) and \(nN^+/N^0=2n_1\), where \(n_1=N_ce^{-(E_c-E_{DD})/kT}\). With mobilities \(\mu_n\), \(\mu_p\) and elementary charge \(e\), the resistivity is \(\rho=1/[e(n\mu_n+p\mu_p)]\). If the EL2 depth is \(E_c-E_{DD}=E_0-\alpha T\),
\begin{equation}
\ln\frac{n}{T^{3/2}}={\rm const}-\frac{E_0}{kT}.
\label{eq:slope}
\end{equation}

The "full balance" is a numerical solution of charge neutrality with Fermi--Dirac statistics in parabolic bands, all three EL2 charge states and partial ionization of the shallow levels. It treats the charge as uniform.

\subsection{A worked crystal at 300 K}

The parameters are rough values of the order found in undoped semi-insulating material, with a fairly high acceptor density: \(N_{DD}=1.5\times10^{16}\), \(N_A=5\times10^{15}\) and \(N_D=1\times10^{15}\ {\rm cm^{-3}}\). Thus \(N_{\rm net}=4\times10^{15}\) and \(N^0=1.1\times10^{16}\ {\rm cm^{-3}}\). The depth of EL2 is taken as \(0.75\ {\rm eV}-(0.24\ {\rm meV/K})T\), which is 0.678 eV at 300 K. With \(E_g=1.4225\) eV, \(E_{DD}\) lies 0.7445 eV above the valence band. The second level is placed at 0.54 eV. The thermal energy is \(kT=25.85\) meV.

The population ratio is \(1.1/0.4=2.75\), and \eqref{eq:law} gives
\begin{equation}
E_F-E_{DD}=25.85\ln(2\times2.75)\ {\rm meV}=44.1\ {\rm meV}.
\label{eq:offset}
\end{equation}
The Fermi level is \(0.678-0.044=0.634\) eV below the conduction band. This is more than 20 \(kT\) from either shallow level, so the shallow impurities are indeed ionized.

With masses of 0.067 and 0.50 free-electron masses, \(N_c=4.35\times10^{17}\ {\rm cm^{-3}}\), \(n_1=1.77\times10^6\ {\rm cm^{-3}}\) and \(n_i=2.21\times10^6\ {\rm cm^{-3}}\). Therefore
\begin{align}
n&=2(1.773\times10^6)(2.75)=9.75\times10^6\ {\rm cm^{-3}},
\nonumber\\
p&=\frac{(2.213\times10^6)^2}{9.75\times10^6}
=5.02\times10^5\ {\rm cm^{-3}}.
\label{eq:np}
\end{align}
For rough mobilities of 6000 and 350 \({\rm cm^2/Vs}\), the sum \(n\mu_n+p\mu_p\) is \(5.87\times10^{10}\ {\rm cm^{-1}V^{-1}s^{-1}}\). Multiplying by \(e\) and inverting gives \(\rho=1.06\times10^8\ \Omega\,{\rm cm}\), or \(1.06\times10^6\ \Omega\,{\rm m}\).

Now double \(N_{\rm net}\) to \(8\times10^{15}\ {\rm cm^{-3}}\), with \(N_{DD}\), \(N_D\), the mobilities and the temperature held fixed. The factor in the logarithm falls from 5.5 to \(2\times7/8=1.75\). The Fermi level drops by 29.6 meV, little more than \(kT\), while \(n\) falls to \(3.10\times10^6\ {\rm cm^{-3}}\) and \(\rho\) rises to \(3.25\times10^8\ \Omega\,{\rm cm}\). The level is pinned, but the resistivity has tripled. The rise does not continue through the whole range. Since \(np\) is fixed, \(\rho\) is largest when \(n\mu_n=p\mu_p\), here near \(N_{\rm net}/N_{DD}=0.87\), where it is about \(1\times10^9\ \Omega\,{\rm cm}\). Beyond that, holes carry most of the current and \(\rho\) falls.

The offset at other compensation ratios, in meV, is:
\begin{center}
\begin{tabular}{ccc}
\(N_{\rm net}/N_{DD}\) & Eq.~\eqref{eq:law} & full balance\\
0.1 & 74.72 & 74.72\\
0.3 & 39.82 & 39.83\\
0.5 & 17.92 & 17.93\\
0.7 & \(-3.99\) & \(-3.96\)\\
0.9 & \(-38.88\) & \(-38.65\)
\end{tabular}
\end{center}
The second decimal serves to compare the two columns; the material parameters do not justify it. Between ratios 0.1 and 0.9 the level moves by \(2kT\ln9=114\) meV, about 8 per cent of the gap.

For the thermal slope, the full balance was solved at 299 and 301 K. The slope of \(\ln(n/T^{3/2})\) against \(1/kT\) gives 0.750 eV, as \eqref{eq:slope} predicts, although the depth at 300 K is 0.678 eV.

\subsection{Where the pinning ends}

Equation \eqref{eq:law} diverges as \(N_{\rm net}\to0\), but the Fermi level does not. At \(N_{\rm net}=0\), EL2 is ionized by releasing electrons to the conduction band. Neglecting holes and \(N^{++}\), \eqref{eq:balance} gives \(N^+=n\) and \(N^0=N_{DD}-n\). The mass-action law \(nN^+/N^0=2n_1\) becomes
\begin{equation}
n^2=2n_1(N_{DD}-n),\qquad
n\simeq\sqrt{2n_1N_{DD}}=2.31\times10^{11}\ {\rm cm^{-3}} .
\label{eq:floor}
\end{equation}
The approximation holds because \(n\ll N_{DD}\). At this end, \eqref{eq:law} therefore requires \(N_{\rm net}\gg\sqrt{2n_1N_{DD}}\), a very small density beside those of the impurities. The full balance gives \(2.30\times10^{11}\ {\rm cm^{-3}}\), with \(E_F\) 304 meV above \(E_{DD}\) and a resistivity of \(4.5\times10^3\ \Omega\,{\rm cm}\).

With net shallow donors the pinning is lost. For \(N_A=0\) and \(N_D=10^{15}\ {\rm cm^{-3}}\), the full balance gives \(n=9.9\times10^{14}\ {\rm cm^{-3}}\) and \(E_F\) only 0.157 eV below \(E_c\). EL2 stays neutral and cannot absorb the surplus electrons.

At the other end, let \(N_{\rm net}=N_{DD}\) and neglect free carriers. Equations \eqref{eq:balance} and \eqref{eq:conserve} then require \(N^0=N^{++}\). Equating \eqref{eq:el2} and \eqref{eq:el2second} gives
\begin{equation}
E_F=\frac{E_{DD}+E_2}{2},\qquad
\frac{N^0}{N^+}=\frac12 e^{-(E_{DD}-E_2)/2kT}.
\label{eq:middle}
\end{equation}
The level separation is 0.2045 eV, so the exponent is \(-3.96\) and the ratio is about 0.01. Equation \eqref{eq:law} thus requires \(N_{DD}-N_{\rm net}\) to be much greater than about one per cent of \(N_{DD}\).

For \(N_{DD}<N_{\rm net}<2N_{DD}\), away from the ends of this interval, \(N^0\) is negligible. Subtracting \eqref{eq:conserve} from \eqref{eq:balance} gives \(N^{++}=N_{\rm net}-N_{DD}\), and hence \(N^+=2N_{DD}-N_{\rm net}\). Solving \eqref{eq:el2second} for \(E_F\),
\begin{equation}
E_F=E_2+kT\ln\!\left[
\frac{2N_{DD}-N_{\rm net}}{2(N_{\rm net}-N_{DD})}\right].
\label{eq:secondpin}
\end{equation}
At \(N_{\rm net}=1.2N_{DD}\) the argument is \(0.8/0.4=2\), and \(E_F\) lies 18 meV above \(E_2\), at 0.558 eV. The full balance gives the same value and \(p=3.8\times10^9\ {\rm cm^{-3}}\). The Fermi level is again pinned, but by the second ionization.

Beyond \(2N_{DD}\) both electrons of every EL2 centre have been used. At \(N_{\rm net}=2.2N_{DD}\), with \(N_D\) unchanged, the full balance gives \(p=2.9\times10^{15}\ {\rm cm^{-3}}\) and \(E_F\) 0.208 eV above \(E_v\). The crystal is an ordinary p-type conductor.

\subsection{Second ionization and free carriers}

Within the pinned range, a small density \(N^{++}\) alters the populations. From \eqref{eq:balance} without free carriers, \(N^+=N_{\rm net}-2N^{++}\). Equation \eqref{eq:conserve} then gives \(N^0=N_{DD}-N_{\rm net}+N^{++}\). Insert both in \(E_F-E_{DD}=kT\ln(2N^0/N^+)\), subtract \eqref{eq:law}, and use \(\ln(1+x)\simeq x\):
\begin{equation}
\delta E_F\simeq kT\,N^{++}\left[
\frac1{N_{DD}-N_{\rm net}}+\frac2{N_{\rm net}}\right].
\label{eq:ppshift}
\end{equation}
The shift is upward, since there is more neutral and less singly ionized EL2. In the worked crystal \(N^{++}=1.33\times10^{11}\ {\rm cm^{-3}}\). The bracket is \(5.9\times10^{-16}\ {\rm cm^3}\), and the shift is 2.0 \(\mu\)eV. The full balance gives the same shift. At a compensation ratio of 0.9 the Fermi level is closer to \(E_2\) and neutral EL2 is scarcer. Both changes enlarge \eqref{eq:ppshift} and account for the 0.23 meV difference in the last row of the table.

Free carriers change \(N^+\) by \(n-p\), as \eqref{eq:balance} shows. Multiplying this by the slope \eqref{eq:stiff}, which is \(-8.8\) meV per \(10^{15}\ {\rm cm^{-3}}\), gives a shift of \(-8\times10^{-5}\ \mu\)eV. The carriers determine the conductivity but have almost no part in the charge balance.

\subsection{The potential of random charges}

The ionized centres sit at random sites, so the potential energy \(U\) of an electron varies from place to place. A local rise of \(U\) lifts the EL2 level relative to the constant \(E_F\), and more centres become ionized. Their added positive charge lowers the electron energy and so screens the disturbance. With \(y=(E_F-E_{DD}-U)/kT\), \eqref{eq:el2} gives
\begin{equation}
N^+=\frac{N_{DD}}{1+\frac12e^y},\qquad
\frac{dN^+}{dU}=\frac{1}{kT}\,
\frac{N_{DD}\,\frac12e^y}{(1+\frac12e^y)^2}
=\frac{N^+N^0}{N_{DD}kT}.
\label{eq:response}
\end{equation}
Let \(\phi=-U/e\) be the electrostatic potential and \(\varepsilon\) the permittivity. Away from the source charge, Poisson's equation is \(\varepsilon\nabla^2\phi=-e\,\delta N^+\). To first order in \(U\), \(\delta N^+=-e\phi\,dN^+/dU\), and therefore
\begin{equation}
\nabla^2\phi=\frac{\phi}{L^2},\qquad
L=\sqrt{\frac{\varepsilon kT\,N_{DD}}{e^2N^+N^0}} .
\label{eq:screen}
\end{equation}
For a single charge \(\pm e\) the solution that vanishes far away gives \(U=\mp(e^2/4\pi\varepsilon r)e^{-r/L}\).

Assume that all charged centres, of total density \(N_t\), are placed independently. The mean potential is zero by neutrality, the cross terms average out, and the variances add:
\begin{align}
\langle U^2\rangle
&=N_t\left(\frac{e^2}{4\pi\varepsilon}\right)^2
\int_0^\infty\frac{e^{-2r/L}}{r^2}\,4\pi r^2dr
\nonumber\\
&=\left(\frac{e^2}{4\pi\varepsilon}\right)^2 2\pi N_tL .
\label{eq:random}
\end{align}
Here \(N_t=N_A+N_D+N^+=1.0\times10^{16}\ {\rm cm^{-3}}\). With a relative permittivity of 12.9, \(L=79\) nm and the rms value of \(U\) is 7.9 meV, or \(0.30kT\).

This is an estimate. Only about six responding centres, counted with density \(N^+N^0/N_{DD}\), lie within a sphere of radius \(L\), so continuous screening is rough. Real charges are also partly correlated. The estimate does show that band edges and EL2 levels fluctuate locally by several meV, far more than the 2.0 \(\mu\)eV by which \eqref{eq:law} differs from the full balance in the worked crystal. The values of \(E_F-E_{DD}\) above refer to a crystal without these fluctuations. The interactions also shift the mean position. An ionized centre gains about \(e^2/8\pi\varepsilon L=0.7\) meV from its screening cloud, which raises \(E_F\), and the total shift in the worked crystal is of order 1 meV.

\subsection{Other corrections and the real material}

The conduction band of GaAs is not quite parabolic. If \(k^2\propto E(1+aE)\), with \(E\) measured from the band edge, the density of states is proportional to \(\sqrt{E(1+aE)}\,(1+2aE)\simeq\sqrt E\,(1+\frac52aE)\). The thermal average of \(E\) with weight \(\sqrt E\,e^{-E/kT}\) is \(\frac32kT\), so \(N_c\) increases by the fraction \(\frac{15}{4}akT\). For \(a=0.61\ {\rm eV^{-1}}\), a rough value, the increase is 6 per cent. It raises \(n\) by the same fraction and leaves \eqref{eq:law} unchanged. Because the increase grows with temperature, it also adds about 1.5 meV to the thermal slope of \eqref{eq:slope} at 300 K.

The level itself matters more. If EL2 were 10 meV shallower, \(n\) would be larger by a factor of \(e^{10/25.85}=1.47\). Using the hydrogenic factor \(1/2\) in place of 2, with the same \(E_{DD}\), would lower \(E_F\) by \(kT\ln4=35.8\) meV and \(n\) by a factor of four. A quoted level must therefore be used with the degeneracy convention by which it was obtained.

Undoped semi-insulating wafers, used as substrates for epitaxy, typically contain roughly \(10^{16}\ {\rm cm^{-3}}\) EL2 and have room-temperature resistivities of roughly \(10^7\) to \(10^8\ \Omega\,{\rm cm}\). The worked crystal lies at the upper end of that range, and its acceptor density is fairly high for such material. This placement depends on the assumed depth of EL2, which is uncertain by a few tens of meV. A depth of 0.65 eV at 300 K would give \(3.6\times10^7\ \Omega\,{\rm cm}\), and 0.688 eV would give \(1.6\times10^8\ \Omega\,{\rm cm}\). Real devices often run warm, which breaks the assumption of 300 K. At 400 K, with the same defect densities, the model gives an offset of 58.8 meV and \(n=2.1\times10^{10}\ {\rm cm^{-3}}\). With the 300 K mobilities retained, the resistivity is \(4.9\times10^4\ \Omega\,{\rm cm}\), about 2000 times lower. Light or injection from contacts breaks the assumption of equilibrium: an excess of only \(10^7\) electrons per \({\rm cm^3}\) would roughly double the electron density at 300 K. In the uniform interior of a crystal in equilibrium, with EL2 as the dominant deep level, choosing \(N_{\rm net}\) well inside the interval from 0 to \(N_{DD}\) secures the pinning. Near a surface or contact the bands can bend, and \(E_F\) may then depart from its bulk position relative to EL2 by several \(kT\). For bending of 4 to 8 \(kT\) in the worked crystal at 300 K, the bending falls to \(kT\) within about 100 to 160 nm when the bands bend upward, where the space charge approaches \(N_{DD}-N_{\rm net}\). It takes about 130 to 220 nm when they bend downward, where the charge cannot exceed \(N_{\rm net}\). For \(N_{\rm net}\) well below the worked value the layer is thicker; at \(10^{15}\ {\rm cm^{-3}}\) the two ranges are about 150 to 210 nm and 260 to 430 nm. A target resistivity also requires control of \(N^0/N^+\), temperature and illumination. The numerical output lists the values for the worked crystal.

\section*{Computed values}
\begin{verbatim}
EL2, acceptors, donors: 1.50e+16, 5.00e+15, 1.00e+15 cm^-3
net acceptors 4.00e+15, neutral EL2 1.10e+16 cm^-3
temperature 300 K, kT = 25.852 meV, gap = 1.4225 eV
EL2 depth: 0.75 eV - 0.24 meV/K * T
EL2 depth below Ec at 300 K: 0.6780 eV
EL2 level above Ev: 0.7445 eV; second level 0.54 eV
masses (electron, hole): 0.067, 0.5 m0
shallow acceptor, donor depth: 26, 6 meV
mobilities (electron, hole): 6000, 350 cm2/Vs
neutral/ionized EL2 ratio: 2.750
offset E_F - E_DD, law: 44.071 meV
offset E_F - E_DD, full: 44.073 meV
offset from counting finite sets: 44.071 meV
E_F below Ec: 0.6339 eV; above Ev: 0.7886 eV
Nc = 4.352e+17, Nv = 8.872e+18 cm^-3
n1 = 1.773e+06, ni = 2.213e+06 cm^-3
n: law 9.753e+06, full 9.754e+06 cm^-3
p: law 5.022e+05, full 5.022e+05 cm^-3
resistivity: 1.063e+08 ohm cm
N_net/N_DD, offset by law and full (meV):
  0.1    74.722    74.722
  0.3    39.824    39.826
  0.5    17.919    17.926
  0.7    -3.985    -3.961
  0.9   -38.883   -38.652
largest error of law, ratio 0.05 to 0.90: 0.232 meV
full offset at ratio 2/3: 0.0190 meV
slope dE_F/dN_net: law -8.813, full -8.813 meV per 1e15 cm^-3
N_net doubled: E_F moves -29.60 meV
N_net doubled: n = 3.104e+06 cm^-3, resistivity 3.254e+08 ohm cm
activation energy from n/T^1.5: 0.7500 eV
N_net = 0: n law 2.306e+11, full 2.300e+11 cm^-3
N_net = 0: E_F - E_DD = 304.4 meV, resistivity 4.52e+03 ohm cm
N_net = -1.0e+15 cm^-3: n = 9.943e+14 cm^-3, E_F below Ec 0.157 eV
N_net = 1.2 N_DD: E_F above Ev 0.5579 eV, p = 3.77e+09 cm^-3
N_net = 2.2 N_DD: E_F above Ev 0.2077 eV, p = 2.88e+15 cm^-3
doubly ionized EL2: 1.33e+11 cm^-3
its shift of E_F: formula 2.039, full 2.039 ueV
free-carrier shift of E_F: -8.2e-05 ueV
band filling n/Nc: 2.2e-11
non-parabolic band raises Nc by 6.0 %
charged centres 1.00e+16 cm^-3, screening length 79.3 nm
rms random potential energy: 7.88 meV = 0.30 kT
sampled/predicted variance in test shell: 1.012
level shallower by 10 meV: n times 1.47
hydrogenic factor 1/2 instead of 2: E_F lower by 35.84 meV
at 400 K: offset 58.80 meV, E_F below Ec 0.5952 eV
at 400 K: n = 2.12e+10 cm^-3, resistivity 4.87e+04 ohm cm (300 K mobilities)
\end{verbatim}
